# Incoherent and coherent second-harmonic emission from N independent molecules: a numerical check

```python
"""Second-harmonic emission by N independent molecules in a slab of length L.

Result under test (mean squared amplitude, in units of one molecule's):
    signal = N + N (N - 1) s^2 sinc^2(dk L / 2),   sinc x = sin x / x
dk = 2 k_pump - k_harmonic : wavevector mismatch along the slab axis
s  : mean of the orientation signs (+1 or -1) of the molecules
Coherence length: pi/|dk| = wavelength / (4 |n2 - n1|).
One-molecule amplitude: -i e1^2 e2 sqrt(n(n-1)) S sign exp(i dk R), where
e1, e2 are mode field amplitudes, n the pump photon number and S the
three-ordering sum over molecular states. Molecular data in atomic units.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import minimize_scalar


def sinc(x):
    return np.sinc(np.asarray(x) / np.pi)


# ---------- input parameters ----------
wavelength = 1000.0            # nm, pump, vacuum
n_pump, n_harm = 1.50, 1.52
density = 1.0e-3               # molecules per nm^3
side = 1.0e5                   # nm, side of the square face
order = 0.1                    # mean orientation sign s
gap, d01, d11 = 0.15, 2.0, 4.0  # two-level molecule, atomic units

bohr_nm = const.physical_constants["Bohr radius"][0] * 1e9
hartree = const.physical_constants["Hartree energy"][0]
omega = const.h * const.c / (wavelength * 1e-9) / hartree


# ---------- one-molecule amplitude and additivity ----------
def ordering_terms(w):
    """The three time orderings for a two-level molecule with d00 = 0."""
    dipoles = d01 * d11 * d01
    return dipoles * np.array([1 / ((gap - w) * (gap - 2 * w)),
                               1 / ((gap - w) * (gap + w)),
                               1 / ((gap + 2 * w) * (gap + w))])


S = ordering_terms(omega).sum()


def exact_coupling(phases_pump, phases_harm, signs, field):
    """Effective coupling |2 pump, 0 harm> -> |0 pump, 1 harm>, both
    molecules in the ground state, from diagonalization of the full H."""
    dim1, dim2 = 6, 4
    a1 = np.diag(np.sqrt(np.arange(1, dim1)), 1)
    a2 = np.diag(np.sqrt(np.arange(1, dim2)), 1)
    mode1 = np.kron(a1, np.eye(dim2))
    mode2 = np.kron(np.eye(dim1), a2)
    photons = omega * mode1.T @ mode1 + 2 * omega * mode2.T @ mode2
    dipole = np.array([[0.0, d01], [d01, d11]])
    excited = np.diag([0.0, gap])
    one = np.eye(2)
    H = np.kron(np.eye(4), photons).astype(complex)
    for j in range(2):
        def place(op):
            return np.kron(op, one) if j == 0 else np.kron(one, op)
        positive = 1j * field * (mode1 * np.exp(1j * phases_pump[j])
                                 + mode2 * np.exp(1j * phases_harm[j]))
        E_field = positive + positive.conj().T
        H += np.kron(place(excited), np.eye(dim1 * dim2))
        H -= signs[j] * np.kron(place(dipole), E_field)
    start, end = 2 * dim2, 1     # indices of the two degenerate states
    energies, vectors = np.linalg.eigh(H)
    weight = abs(vectors[start])**2 + abs(vectors[end])**2
    chosen = np.argsort(weight)[-2:]
    C = vectors[[start, end]][:, chosen]
    H_eff = C @ np.diag(energies[chosen]) @ np.linalg.inv(C)
    return H_eff[1, 0]


field = 2.0e-4
k_test, k_harm_test = 1.3, 3.1
worst = 0.0
for positions, signs in [((0.0, 0.0), (1, 1)), ((0.4, 2.1), (1, 1)),
                         ((0.4, 2.1), (1, -1)), ((-1.0, 3.0), (-1, -1))]:
    R = np.array(positions)
    exact = exact_coupling(k_test * R, k_harm_test * R, signs, field)
    phase_sum = np.sum(np.array(signs)
                       * np.exp(1j * (2 * k_test - k_harm_test) * R))
    formula = -1j * field**3 * np.sqrt(2) * S * phase_sum
    worst = max(worst, abs(exact - formula) / abs(formula))
# remaining difference: fifth order in the field amplitude
assert worst < 2e-3, worst


def ground_energy(F):
    return np.linalg.eigvalsh([[0, -d01 * F], [-d01 * F, gap - d11 * F]])[0]


h = 2.0e-4
beta_static = -(ground_energy(2 * h) - 2 * ground_energy(h)
                + 2 * ground_energy(-h) - ground_energy(-2 * h)) / (2 * h**3)
S_static = ordering_terms(0.0).sum()
assert abs(S_static / (beta_static / 2) - 1) < 5e-3


# ---------- random positions and orientations ----------
rng = np.random.default_rng(7)
N_small, s_small, samples = 20, 0.5, 100000


def sampled_signal(dkL, poisson=False):
    counts = (rng.poisson(N_small, samples) if poisson
              else np.full(samples, N_small))
    shape = (samples, counts.max())
    present = np.arange(shape[1])[None, :] < counts[:, None]
    signs = np.where(rng.random(shape) < (1 + s_small) / 2, 1.0, -1.0)
    total = np.sum(present * signs * np.exp(1j * dkL * rng.random(shape)),
                   axis=1)
    values = abs(total)**2
    return values.mean(), values.std() / np.sqrt(samples)


sampling_rows = []
for label, dkL, poisson in [("0", 0.0, False), ("pi", np.pi, False),
                            ("2pi", 2 * np.pi, False), ("pi", np.pi, True)]:
    mean, error = sampled_signal(dkL, poisson)
    pairs = N_small**2 if poisson else N_small * (N_small - 1)
    predicted = N_small + pairs * s_small**2 * sinc(dkL / 2)**2
    assert abs(mean - predicted) < 5 * error, (label, mean, predicted)
    sampling_rows.append((label, "Poisson" if poisson else "fixed",
                          mean, error, predicted))

# equally spaced, equally oriented molecules: the linear term is absent
array_phase = 2 * np.pi * (np.arange(N_small) + 0.5) / N_small
array_signal = abs(np.exp(1j * array_phase).sum())**2
assert array_signal < 1e-20


# ---------- phase matching and coherence length ----------
k_pump = 2 * np.pi * n_pump / wavelength
k_harm = 2 * np.pi * n_harm / (wavelength / 2)
dk = 2 * k_pump - k_harm
coherence = wavelength / (4 * abs(n_harm - n_pump))


def layer_signal(L):
    """|integral of exp(i dk z) over the slab|^2, by quadrature, nm^2."""
    real = quad(lambda z: np.cos(dk * z), 0, L, epsabs=1e-8)[0]
    imag = quad(lambda z: np.sin(dk * z), 0, L, epsabs=1e-8)[0]
    return real**2 + imag**2


for ratio in (0.3, 1.0, 1.7, 2.6):
    L = ratio * coherence
    assert abs(layer_signal(L) / L**2 - sinc(dk * L / 2)**2) < 1e-9
best = minimize_scalar(lambda L: -layer_signal(L) / coherence**2,
                       bounds=(100.0, 1.9 * coherence), method="bounded",
                       options={"xatol": 1e-3})
assert abs(best.x / coherence - 1) < 1e-4
peak = layer_signal(coherence)
assert layer_signal(2 * coherence) / peak < 1e-12


# ---------- directions: emission cone against dipole pattern ----------
length = coherence
factor = float(sinc(dk * length / 2)**2)
lam_harm = wavelength / (2 * n_harm)
step = 5.0e-4
u = np.arange(-800, 801) * step           # direction cosines
U, W = np.meshgrid(u, u, indexing="ij")
cos_angle = np.sqrt(1 - U**2 - W**2)
face = sinc(k_harm * side * u / 2)**2
along = sinc((2 * k_pump - k_harm * cos_angle) * length / 2)**2
cone_numeric = np.sum(np.outer(face, face) * along / factor
                      * (1 - U**2) / cos_angle) * step**2
cone_formula = (lam_harm / side)**2
# small-angle formula: wide-angle tails of the cone cause about a percent
assert abs(cone_numeric / cone_formula - 1) < 0.02

nodes, weights = np.polynomial.legendre.leggauss(12)
azimuth = 2 * np.pi * np.arange(16) / 16
pattern = 1 - np.outer(1 - nodes**2, np.cos(azimuth)**2)
dipole_integral = np.sum(weights[:, None] * pattern) * 2 * np.pi / 16
assert abs(dipole_integral - 8 * np.pi / 3) < 1e-12

number = density * side**2 * length
forward_ratio = (number - 1) * order**2 * factor
total_ratio = number * order**2 * factor * 3 * cone_formula / (8 * np.pi)
total_numeric = forward_ratio * cone_numeric / dipole_integral
assert abs(total_numeric / total_ratio - 1) < 0.02
equal_number = 1 + 1 / (order**2 * factor)

# ---------- output ----------
print("MODEL MOLECULE (atomic units)")
print(f"pump photon energy: {omega:.5f} hartree")
print(f"excitation energy: {gap:.2f} hartree")
print(f"transition dipole: {d01:.1f} a.u.; excited dipole: {d11:.1f} a.u.")
for name, value in zip(("absorb absorb emit", "absorb emit absorb",
                        "emit absorb absorb"), ordering_terms(omega)):
    print(f"ordering {name}: {value:.1f} a.u.")
print(f"sum S: {S:.1f} a.u.")
print(f"static S: {S_static:.1f} a.u.")
print(f"static beta/2 from energies: {beta_static / 2:.1f} a.u.")
print(f"two-molecule coupling, worst relative error: {worst:.1e}")
print("RANDOM SAMPLING (signal in one-molecule units)")
print(f"N or mean N: {N_small}; s: {s_small}; samples: {samples}")
for label, kind, mean, error, predicted in sampling_rows:
    print(f"dk L = {label}, {kind} N: sampled {mean:.2f} +- {error:.2f}, "
          f"formula {predicted:.2f}")
print(f"regular array, s = 1, dk L = 2pi: {array_signal:.1e}")
print("SLAB EXAMPLE")
print(f"pump vacuum wavelength: {wavelength:.0f} nm")
print(f"indices n1, n2: {n_pump:.2f}, {n_harm:.2f}")
print(f"density: {density:.3f} nm^-3; face side: {side / 1e3:.0f} um")
print(f"mean orientation sign s: {order:.1f}")
print(f"2k: {2 * k_pump:.6f} nm^-1; k': {k_harm:.6f} nm^-1")
print(f"mismatch dk: {dk:.4e} nm^-1")
print(f"coherence length: {coherence / 1e3:.3f} um")
print(f"coherence length: {coherence / bohr_nm:.4e} bohr")
print(f"first maximum found numerically: {best.x / 1e3:.3f} um")
for ratio in (0.5, 1.0, 1.5, 2.0, 3.0):
    relative = layer_signal(ratio * coherence) / peak
    print(f"coherent signal at L = {ratio} l_c: {relative:.3f} of maximum")
print(f"sinc^2 at L = l_c: {factor:.4f}")
print(f"number of molecules at L = l_c: {number:.3e}")
print(f"forward coherent/incoherent ratio: {forward_ratio:.3e}")
print(f"N for equal forward terms: {equal_number:.1f}")
print(f"harmonic wavelength in medium: {lam_harm:.1f} nm")
print(f"length a^2/lambda': {side**2 / lam_harm / 1e6:.1f} mm")
print(f"cone solid angle, formula: {cone_formula:.3e} sr")
print(f"cone solid angle, quadrature: {cone_numeric:.3e} sr")
print(f"dipole pattern integral: {dipole_integral:.4f} sr")
print(f"total coherent/incoherent ratio, formula: {total_ratio:.1f}")
print(f"total ratio with quadrature cone: {total_numeric:.1f}")
print("all tests passed")
```

Printed output:

```
MODEL MOLECULE (atomic units)
pump photon energy: 0.04556 hartree
excitation energy: 0.15 hartree
transition dipole: 2.0 a.u.; excited dipole: 4.0 a.u.
ordering absorb absorb emit: 2602.2 a.u.
ordering absorb emit absorb: 783.4 a.u.
ordering emit absorb absorb: 339.3 a.u.
sum S: 3724.9 a.u.
static S: 2133.3 a.u.
static beta/2 from energies: 2133.4 a.u.
two-molecule coupling, worst relative error: 2.6e-04
RANDOM SAMPLING (signal in one-molecule units)
N or mean N: 20; s: 0.5; samples: 100000
dk L = 0, fixed N: sampled 115.39 +- 0.24, formula 115.00
dk L = pi, fixed N: sampled 58.56 +- 0.12, formula 58.50
dk L = 2pi, fixed N: sampled 20.09 +- 0.06, formula 20.00
dk L = pi, Poisson N: sampled 60.31 +- 0.15, formula 60.53
regular array, s = 1, dk L = 2pi: 7.7e-32
SLAB EXAMPLE
pump vacuum wavelength: 1000 nm
indices n1, n2: 1.50, 1.52
density: 0.001 nm^-3; face side: 100 um
mean orientation sign s: 0.1
2k: 0.018850 nm^-1; k': 0.019101 nm^-1
mismatch dk: -2.5133e-04 nm^-1
coherence length: 12.500 um
coherence length: 2.3622e+05 bohr
first maximum found numerically: 12.500 um
coherent signal at L = 0.5 l_c: 0.500 of maximum
coherent signal at L = 1.0 l_c: 1.000 of maximum
coherent signal at L = 1.5 l_c: 0.500 of maximum
coherent signal at L = 2.0 l_c: 0.000 of maximum
coherent signal at L = 3.0 l_c: 1.000 of maximum
sinc^2 at L = l_c: 0.4053
number of molecules at L = l_c: 1.250e+11
forward coherent/incoherent ratio: 5.066e+08
N for equal forward terms: 247.7
harmonic wavelength in medium: 328.9 nm
length a^2/lambda': 30.4 mm
cone solid angle, formula: 1.082e-05 sr
cone solid angle, quadrature: 1.089e-05 sr
dipole pattern integral: 8.3776 sr
total coherent/incoherent ratio, formula: 654.3
total ratio with quadrature cone: 658.7
all tests passed
```
